**Transparent mass pairs in a disordered harmonic chain**

The program examines a chain with springs $K$ and host mass $m$, in which masses $M$ are substituted in adjacent pairs. It asserts that reflection vanishes at $\omega^2=2K/M$ for random pair orders with $M>m/2$, and that the transmitted phase is the derived one. It also asserts the one-pair reflection formula across the band, the different behaviour of odd and even runs, and the leading-order law for the mean of $\ln T$, where $T$ is the transmitted energy fraction. The example is a 40-layer MoS2 stack containing ten WS2 pairs, with rough typical interlayer data. At the 0.99 THz resonance its undamped transmission is 1, against a typical 0.28 when the same layers are shuffled without pairing (200 random orders, sampling error about 0.02). The output also sizes layer flexibility, stiffer WS2–WS2 contacts, damping and interlayer shear. With the assumed room-temperature linewidth, damping lowers the typical transmission at resonance to 0.12.

## Program and output

```python
"""
Result under test: in a harmonic chain (springs K, host mass m) whose
substituted masses M occur only in adjacent pairs, a wave with
omega^2 = 2K/M is not reflected, provided M > m/2 (inside the host band).
Symbols: k = phase advance per host site, x = 2 - M omega^2/K,
delta = (M-m) omega^2/K, R and T = reflected and transmitted power fractions,
p = probability that the next unit of a random chain is a pair.
Example: rigid MoS2 layers (host) and WS2 layers (guest), normal incidence.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)


def scatter(masses, omega, m, K, springs=None, damping=0.0):
    """Solve Newton's equations with host leads; return r and end amplitude.

    springs are in units of K; damping is the energy decay rate in the stack.
    """
    n = len(masses)
    k = 2 * np.arcsin(0.5 * omega * np.sqrt(m / K))
    z = np.exp(1j * k)
    s = np.ones(n + 1) if springs is None else np.asarray(springs, float)
    all_masses = np.concatenate(([m], masses, [m]))
    rate = np.concatenate(([0.0], np.full(n, damping), [0.0]))
    diagonal = all_masses * (omega**2 + 1j * omega * rate) / K
    diagonal[:-1] -= s
    diagonal[1:] -= s
    diagonal[0] += z - 1
    diagonal[-1] += z - 1
    matrix = np.diag(diagonal) + np.diag(s, 1) + np.diag(s, -1)
    source = np.zeros(n + 2, complex)
    source[0] = 2j * np.sin(k)
    u = np.linalg.solve(matrix, source)
    return u[0] - 1, u[-1]


def paired_stack(n_pairs, n_host, m, M):
    units = np.array([True] * n_pairs + [False] * n_host)
    rng.shuffle(units)
    return np.array([v for pair in units for v in ([M, M] if pair else [m])])


# Zero reflection and transmitted phase for random orders and mass ratios
worst_reflection = 0.0
for ratio in (0.55, 0.8, 1.55, 3.0):
    w0 = np.sqrt(2 / ratio)
    k0 = np.arccos(1 - 1 / ratio)
    for _ in range(10):
        r, end = scatter(paired_stack(15, 25, 1.0, ratio), w0, 1.0, 1.0)
        worst_reflection = max(worst_reflection, abs(r)**2)
        assert abs(end - (-1)**15 * np.exp(1j * k0 * 26)) < 1e-9
assert worst_reflection < 1e-18

# Band condition from diagonalization of a pure host ring
ring = 2 * np.eye(100) - np.roll(np.eye(100), 1, 0) - np.roll(np.eye(100), -1, 0)
band_top_squared = np.linalg.eigvalsh(ring)[-1]
assert 2 / 0.55 < band_top_squared < 2 / 0.45
assert abs(2 / 0.5 - band_top_squared) < 1e-10
eps = 1e-4
r, end = scatter([0.5, 0.5], np.sqrt(4 * (1 - eps)), 1.0, 1.0)
assert abs(abs(r / end)**2 / (eps * (1 - eps)) - 1) < 1e-6

# One-pair reflection over the whole band
for ratio in (0.7, 1.55, 2.5):
    for w in np.linspace(0.05, 1.95, 39):
        r, end = scatter([ratio, ratio], w, 1.0, 1.0)
        sin_k = np.sin(np.arccos(1 - w**2 / 2))
        x = 2 - ratio * w**2
        delta = (ratio - 1) * w**2
        formula = (x * delta / (2 * sin_k))**2
        assert abs(abs(r / end)**2 - formula) < 1e-9 * (1 + formula)

# Example inputs: rounded masses and rough typical lattice data
m = (96 + 2 * 32) * const.atomic_mass
M = (184 + 2 * 32) * const.atomic_mass
lattice = 0.32e-9
spacing = 0.62e-9
stiffness_area = 9e19
area = np.sqrt(3) / 2 * lattice**2
K = stiffness_area * area
w0 = np.sqrt(2 * K / M)
w_top = 2 * np.sqrt(K / m)
k0 = np.arccos(1 - m / M)
f0 = w0 / (2 * np.pi)
assert w0 < w_top

# Runs of guest layers: even runs transmit fully, odd runs act as one layer
run_R = []
for length in range(1, 6):
    r, end = scatter([M] * length, w0, m, K)
    run_R.append(abs(r)**2)
    expected = (length % 2) / np.tan(k0)**2
    assert abs(abs(r / end)**2 - expected) < 1e-10

# Quadratic growth of reflection near resonance
curvature = 16 * (M - m)**2 / (m * (2 * M - m))
for shift in (-1e-4, 1e-4):
    r, _ = scatter([M, M], w0 * (1 + shift), m, K)
    assert abs(abs(r)**2 / (curvature * shift**2) - 1) < 3e-3


def mean_log_T_per_pair(p, detuning, chains=12000, units=3000):
    """Direct recurrence through many random chains, from right to left."""
    w = w0 * (1 + detuning)
    h = 2 - m * w**2 / K
    x = 2 - M * w**2 / K
    z = np.exp(1j * np.arccos(h / 2))
    c11, c12 = np.array([h, x * x - 1]), np.array([-1.0, -x])
    c21, c22 = np.array([1.0, x]), np.array([0.0, -1.0])
    a = np.ones(chains, complex)
    b = np.full(chains, z)
    pairs = 0
    for _ in range(units):
        choice = (rng.random(chains) < p).astype(np.intp)
        pairs += int(choice.sum())
        a, b = c11[choice] * a + c12[choice] * b, c21[choice] * a + c22[choice] * b
    incident = (b - a / z) / (z - 1 / z)
    return -2 * np.log(np.abs(incident)).sum() / pairs


# Disorder law; 5 percent allows sampling error (about 0.5 percent) and
# terms of higher order in the detuning; both signs cancel the odd terms
detuning = 0.015
law_results = []
for p in (1 / 3, 1 / 2):
    measured = 0.5 * (mean_log_T_per_pair(p, detuning)
                      + mean_log_T_per_pair(p, -detuning))
    predicted = -curvature * detuning**2 / (1 - p)
    assert abs(measured / predicted - 1) < 0.05
    law_results.append((p, measured, predicted))

# Finite stack: typical transmission with and without pairing
n_pairs, n_host = 10, 20
n_layers = 2 * n_pairs + n_host
p_stack = n_pairs / (n_pairs + n_host)
half_window = np.sqrt((1 - p_stack) / (n_pairs * curvature))
orders = [paired_stack(n_pairs, n_host, m, M) for _ in range(200)]
typical_T = {}
for factor in (0.8, 0.9, 1.0, 1.1, 1.2):
    logs = [2 * np.log(abs(scatter(s, factor * w0, m, K)[1])) for s in orders]
    typical_T[factor] = np.exp(np.mean(logs))
unpaired_logs = []
for _ in range(200):
    stack = rng.permutation([M] * (2 * n_pairs) + [m] * n_host)
    unpaired_logs.append(2 * np.log(abs(scatter(stack, w0, m, K)[1])))
unpaired_T = np.exp(np.mean(unpaired_logs))
assert abs(typical_T[1.0] - 1) < 1e-10
assert unpaired_T < 0.6
assert typical_T[0.8] < 0.99 and typical_T[1.2] < 0.99

# Neglected effect: layers that can flex internally (S, metal, S)
f_internal = 12e12
mS = 32 * const.atomic_mass
k_int = mS * (2 * np.pi * f_internal)**2


def flexible_cell(metal_mass, w):
    def spring(k):
        return np.array([[1.0, K / k], [0.0, 1.0]])

    def inertia(mass):
        return np.array([[1.0, 0.0], [-mass * w**2 / K, 1.0]])
    half = spring(2 * K)
    return (half @ inertia(mS) @ spring(k_int) @ inertia(metal_mass)
            @ spring(k_int) @ inertia(mS) @ half)


def flexible_pair_R(w):
    host = flexible_cell(96 * const.atomic_mass, w)
    guest = flexible_cell(184 * const.atomic_mass, w)
    assert abs(np.trace(host)) < 2
    _, vectors = np.linalg.eig(host)
    waves = np.linalg.solve(vectors, guest @ guest @ vectors)
    return abs(waves[1, 0] / waves[1, 1])**2


# Pure flexible guest crystal at phase advance pi/2 per layer
force = np.array([[k_int + K, -k_int, -K * np.exp(-0.5j * np.pi)],
                  [-k_int, 2 * k_int, -k_int],
                  [-K * np.exp(0.5j * np.pi), -k_int, k_int + K]])
root_mass = np.sqrt(np.array([32, 184, 32]) * const.atomic_mass)
w_flex = np.sqrt(np.linalg.eigvalsh(force / np.outer(root_mass, root_mass))[0])
R_flex_new = flexible_pair_R(w_flex)
R_flex_old = flexible_pair_R(w0)
assert R_flex_new < 1e-16 and R_flex_old > 1e-8

# Neglected effect: guest-guest contacts stiffer than the others
contact = 1.05


def stiff_pair_R(factor):
    return abs(scatter([M, M], factor * w0, m, K, [1, contact, 1])[0])**2


best = minimize_scalar(stiff_pair_R, bounds=(0.95, 1.05), method="bounded",
                       options={"xatol": 1e-9})
assert best.fun < 1e-10
stiff_logs = []
for stack in orders:
    springs = np.ones(n_layers + 1)
    guest = stack > 0.5 * (m + M)
    springs[1:-1][guest[:-1] & guest[1:]] = contact
    stiff_logs.append(2 * np.log(abs(scatter(stack, w0, m, K, springs)[1])))
stiff_T = np.exp(np.mean(stiff_logs))

# Neglected effect: anharmonic damping, from a rough room-temperature width
linewidth = 0.03e12
damping = 2 * np.pi * linewidth
velocity = spacing * np.sqrt(K / m) * np.cos(k0 / 2)
mean_free_path = velocity / damping
damped = [scatter(s, w0, m, K, damping=damping) for s in orders]
assert all(abs(r)**2 + abs(t)**2 < 1 for r, t in damped)
damped_T = np.exp(np.mean([2 * np.log(abs(t)) for _, t in damped]))

# Neglected effect: interlayer shear at finite lateral wavelength
shear_area = 3e19
lateral_wavelength = 10e-9
shear_shift = (shear_area * (2 * np.pi * spacing / lateral_wavelength)**2
               / (8 * stiffness_area))
temperature = 300.0
quantum_ratio = const.h * f0 / (const.k * temperature)

print(f"Largest R at resonance, random test chains: {worst_reflection:.1e}")
print(f"Host layer mass per cell: {m / const.atomic_mass:.0f} u")
print(f"Guest layer mass per cell: {M / const.atomic_mass:.0f} u")
print(f"Mass ratio M/m: {M / m:.3f}")
print(f"Lattice constant (rough): {lattice * 1e9:.2f} nm")
print(f"Layer spacing (rough): {spacing * 1e9:.2f} nm")
print(f"Interlayer stiffness per area (rough): {stiffness_area:.1e} N/m^3")
print(f"Cell area: {area * 1e18:.4f} nm^2")
print(f"Spring K per cell: {K:.3f} N/m")
print(f"Host band top: {w_top / (2e12 * np.pi):.3f} THz")
print(f"Resonance frequency: {f0 / 1e12:.3f} THz")
print(f"Resonance energy: {const.h * f0 / const.e * 1e3:.2f} meV")
print(f"Host phase advance at resonance: {k0:.4f} rad")
for length, value in enumerate(run_R, 1):
    print(f"R at resonance, run of {length} guest layers: {value:.4f}")
print(f"Curvature c of one-pair reflection: {curvature:.3f}")
print(f"Relative detuning in disorder test: {detuning:.3f}")
for p, measured, predicted in law_results:
    print(f"p = {p:.3f}: mean ln T per pair, direct: {measured:.3e}")
    print(f"p = {p:.3f}: mean ln T per pair, law: {predicted:.3e}")
print(f"Stack: pairs {n_pairs}, host layers {n_host}, all layers {n_layers}")
print(f"Stack thickness: {n_layers * spacing * 1e9:.1f} nm")
print(f"Pair probability used for stack: {p_stack:.3f}")
print(f"Estimated relative half-window (ln T = -1): {half_window:.3f}")
print(f"Estimated half-window: {half_window * f0 / 1e12:.3f} THz")
for factor, value in typical_T.items():
    print(f"Typical T of paired stack at {factor:.1f} f0: {value:.4f}")
print(f"Typical T at f0, same layers unpaired: {unpaired_T:.4f}")
print(f"Internal sulfur frequency (rough): {f_internal / 1e12:.0f} THz")
print(f"Resonance with flexible layers: {w_flex / (2e12 * np.pi):.3f} THz")
print(f"Relative shift from flexibility: {100 * (w_flex / w0 - 1):.2f} %")
print(f"Flexible pair, R at its own resonance: {R_flex_new:.1e}")
print(f"Flexible pair, R at rigid-layer f0: {R_flex_old:.2e}")
print(f"Guest-guest spring increase: {100 * (contact - 1):.0f} %")
print(f"Stiff contact, one-pair R at f0: {stiff_pair_R(1.0):.2e}")
print(f"Stiff contact, shift of one-pair zero: {100 * (best.x - 1):.2f} %")
print(f"Stiff contacts, typical stack T at f0: {stiff_T:.4f}")
print(f"Assumed linewidth, full width (rough): {linewidth / 1e12:.2f} THz")
print(f"Host group velocity at f0: {velocity:.0f} m/s")
print(f"Damping mean free path in host: {mean_free_path * 1e9:.1f} nm")
print(f"Typical damped stack T at f0: {damped_T:.4f}")
print(f"Interlayer shear stiffness per area (rough): {shear_area:.1e} N/m^3")
print(f"Lateral wavelength for shear estimate: {lateral_wavelength * 1e9:.0f} nm")
print(f"Shear shift of resonance, in-plane motion held fixed: {100 * shear_shift:.2f} %")
print(f"Temperature of use: {temperature:.0f} K")
print(f"h f0 / (kB temperature): {quantum_ratio:.3f}")
print("all assertions hold")
```

It prints:

```
Largest R at resonance, random test chains: 2.6e-29
Host layer mass per cell: 160 u
Guest layer mass per cell: 248 u
Mass ratio M/m: 1.550
Lattice constant (rough): 0.32 nm
Layer spacing (rough): 0.62 nm
Interlayer stiffness per area (rough): 9.0e+19 N/m^3
Cell area: 0.0887 nm^2
Spring K per cell: 7.981 N/m
Host band top: 1.745 THz
Resonance frequency: 0.991 THz
Resonance energy: 4.10 meV
Host phase advance at resonance: 1.2081 rad
R at resonance, run of 1 guest layers: 0.1259
R at resonance, run of 2 guest layers: 0.0000
R at resonance, run of 3 guest layers: 0.1259
R at resonance, run of 4 guest layers: 0.0000
R at resonance, run of 5 guest layers: 0.1259
Curvature c of one-pair reflection: 2.305
Relative detuning in disorder test: 0.015
p = 0.333: mean ln T per pair, direct: -7.751e-04
p = 0.333: mean ln T per pair, law: -7.779e-04
p = 0.500: mean ln T per pair, direct: -1.027e-03
p = 0.500: mean ln T per pair, law: -1.037e-03
Stack: pairs 10, host layers 20, all layers 40
Stack thickness: 24.8 nm
Pair probability used for stack: 0.333
Estimated relative half-window (ln T = -1): 0.170
Estimated half-window: 0.169 THz
Typical T of paired stack at 0.8 f0: 0.6046
Typical T of paired stack at 0.9 f0: 0.7966
Typical T of paired stack at 1.0 f0: 1.0000
Typical T of paired stack at 1.1 f0: 0.6717
Typical T of paired stack at 1.2 f0: 0.1852
Typical T at f0, same layers unpaired: 0.2837
Internal sulfur frequency (rough): 12 THz
Resonance with flexible layers: 0.971 THz
Relative shift from flexibility: -2.00 %
Flexible pair, R at its own resonance: 1.1e-28
Flexible pair, R at rigid-layer f0: 1.01e-03
Guest-guest spring increase: 5 %
Stiff contact, one-pair R at f0: 4.74e-03
Stiff contact, shift of one-pair zero: 4.66 %
Stiff contacts, typical stack T at f0: 0.9596
Assumed linewidth, full width (rough): 0.03 THz
Host group velocity at f0: 2797 m/s
Damping mean free path in host: 14.8 nm
Typical damped stack T at f0: 0.1196
Interlayer shear stiffness per area (rough): 3.0e+19 N/m^3
Lateral wavelength for shear estimate: 10 nm
Shear shift of resonance, in-plane motion held fixed: 0.63 %
Temperature of use: 300 K
h f0 / (kB temperature): 0.159
all assertions hold
```
